# Why Uncoupled Kohn-Sham Polarizabilities Overestimate C6: Screening and Antiscreening in Neon: verification in Python

```python
"""Result under test: for a local Kohn-Sham potential the Hartree kernel lowers
alpha(iu) and C6, the LDA xc kernel undoes part of this, and for one pole
C6/C6_uncoupled = (1 + h + x)**(-3/2), h = 4 K_H/w, x = 4 K_xc/w.
Symbols: alpha = dipole polarizability, C6 = (3/pi) int alpha(iu)^2 du,
w = transition energy, d = transition dipole, K = kernel matrix element,
S = total dipole strength, N_eff = strength of the equivalent single pole.
Atomic units unless a printed label says otherwise. System: free neon atom.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft, cc, ao2mo

XC = 'LDA_X,LDA_C_PW'
NOCC = 5
nodes, node_weights = np.polynomial.legendre.leggauss(28)
U = (1 + nodes) / (1 - nodes)
WU = 2 * node_weights / (1 - nodes)**2


def c6_integral(curve):
    return 3 / np.pi * np.sum(WU * curve**2)


def diffuse_basis(extra):
    """aug-cc-pVTZ with 'extra' even-tempered diffuse shells for each l."""
    shells = list(gto.basis.load('aug-cc-pvtz', 'Ne'))
    exponents = {}
    for shell in shells:
        for row in shell[1:]:
            exponents.setdefault(shell[0], set()).add(row[0])
    for ell, values in exponents.items():
        low, following = sorted(values)[:2]
        for k in range(1, extra + 1):
            shells.append([ell, [low * (low / following)**k, 1.0]])
    return shells


def build(extra):
    mol = gto.M(atom='Ne 0 0 0', basis={'Ne': diffuse_basis(extra)}, verbose=0)
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = {'Ne': (75, 110)}
    grid.prune = None
    grid.build()
    return dict(mol=mol, S=mol.intor('int1e_ovlp'),
                h=mol.intor('int1e_kin') + mol.intor('int1e_nuc'),
                z=mol.intor('int1e_r')[2], eri=mol.intor('int2e', aosym='s8'),
                ao=dft.numint.eval_ao(mol, grid.coords, deriv=1),
                w=grid.weights)


def hartree(s, P):
    return scf.hf.dot_eri_dm(s['eri'], P, hermi=1, with_k=False)[0]


def xc_terms(s, P, lb=False):
    """xc potential matrix and LDA kernel on the grid; lb adds the
    van Leeuwen-Baerends gradient correction to the potential."""
    phi = s['ao'][0]
    c = phi @ P
    n = np.maximum(np.einsum('gn,gn->g', c, phi), 1e-20)
    out = dft.libxc.eval_xc(XC, n, spin=0, deriv=2)
    v = np.array(out[1][0]).ravel()
    f = np.array(out[2][0]).ravel()
    if lb:
        grad = 2 * np.einsum('xgn,gn->xg', s['ao'][1:], c)
        n_spin = n / 2
        x = np.sqrt(np.sum(grad**2, axis=0)) / 2 / n_spin**(4 / 3)
        beta = 0.05
        v = v - beta * n_spin**(1/3) * x**2 / (1 + 3*beta*x*np.arcsinh(x))
    return phi.T @ (phi * (s['w'] * v)[:, None]), f


def solve_ks(s, P, field=0.0, J_fixed=None, V_fixed=None, lb=False):
    for _ in range(400):
        J = hartree(s, P) if J_fixed is None else J_fixed
        V = xc_terms(s, P, lb)[0] if V_fixed is None else V_fixed
        e, C = eigh(s['h'] + field * s['z'] + J + V, s['S'])
        P_new = 2 * C[:, :NOCC] @ C[:, :NOCC].T
        if np.max(abs(P_new - P)) < 1e-8:
            return e, C, P_new
        P = P + 0.4 * (P_new - P)
    raise AssertionError('self-consistency not reached')


def transitions(s, e, C):
    Co, Cv = C[:, :NOCC], C[:, NOCC:]
    gaps = (e[None, NOCC:] - e[:NOCC, None]).ravel()
    dip = (Co.T @ s['z'] @ Cv).ravel()
    KH = ao2mo.kernel(s['eri'], (Co, Cv, Co, Cv), compact=False)
    return gaps, dip, KH


def xc_matrix(s, C, f):
    orb = s['ao'][0] @ C
    pair = np.einsum('gi,ga->gia', orb[:, :NOCC], orb[:, NOCC:])
    pair = pair.reshape(len(f), -1)
    return pair.T @ (pair * (s['w'] * f)[:, None])


def response(dip, plus, minus):
    """Static alpha, C6 and alpha(iu) from the matrices A+B and A-B."""
    inv = np.linalg.inv(minus)
    curve = np.array([4 * dip @ np.linalg.solve(plus + u*u*inv, dip)
                      for u in U])
    return 4 * dip @ np.linalg.solve(plus, dip), c6_integral(curve), curve


def ladder(s, e, C, P):
    gaps, dip, KH = transitions(s, e, C)
    f = xc_terms(s, P)[1]
    KX = xc_matrix(s, C, f)
    D = np.diag(gaps)
    res = {'none': response(dip, D, D),
           'H': response(dip, D + 4 * KH, D),
           'xc': response(dip, D + 4 * KX, D),
           'Hxc': response(dip, D + 4 * (KH + KX), D)}
    return res, gaps, dip, KH + KX, f


def n_eff(alpha, c6):
    return (4 * c6 / (3 * alpha**1.5))**2


# ---------- single-pole model, solved from the two-component response ------
w, d, KH1, KX1 = 1.0, 1.0, 0.10, -0.04
print(f'Model: w={w:.2f} hartree, d={d:.2f} bohr')
print(f'Model: K_H={KH1:.2f}, K_xc={KX1:.2f} hartree')
print(f'Model: h={4*KH1/w:.3f}, x={4*KX1/w:.3f}, S={4*w*d*d:.3f}')
model_uncoupled = 0.75 * (4 * w * d * d)**2 / w**3
for name, K in (('uncoupled', 0.0), ('Hartree', KH1), ('Hartree+xc', KH1+KX1)):
    A, B = w + 2 * K, 2 * K
    pole = max(np.linalg.eigvals(np.array([[A, B], [-B, -A]])).real)
    curve = []
    for u in np.append(U, 0.0):
        M = np.array([[A - 1j*u, B], [B, A + 1j*u]])
        curve.append(2 * d*d * np.sum(np.linalg.solve(M, np.ones(2))).real)
    curve = np.array(curve)
    c6 = c6_integral(curve[:-1])
    assert abs(pole - np.sqrt(w*w + 4*w*K)) < 1e-10
    assert abs(curve[-1] - 4*d*d/w / (1 + 4*K/w)) < 1e-10
    assert abs(c6 / (model_uncoupled * (1 + 4*K/w)**-1.5) - 1) < 1e-7
    print(f'Model {name}: pole {pole:.4f} hartree')
    print(f'  alpha {curve[-1]:.4f} a.u., C6 {c6:.4f} a.u.')

# ---------- neon: Hartree-Fock start and LDA response ----------------------
ne = build(1)
hf = scf.RHF(ne['mol'])
hf.conv_tol = 1e-11
hf.kernel()
assert hf.converged
P_start = hf.make_rdm1()
e, C, P = solve_ks(ne, P_start)
lda, gaps, dip, K_total, f_lda = ladder(ne, e, C, P)

# Finite-field densities with potentials frozen or released in turn
F = 0.001
J0, V0 = hartree(ne, P), xc_terms(ne, P)[0]
for key, Jf, Vf in (('none', J0, V0), ('H', None, V0),
                    ('xc', J0, None), ('Hxc', None, None)):
    P_field = solve_ks(ne, P, F, Jf, Vf)[2]
    alpha_field = -np.sum(P_field * ne['z']) / F
    assert abs(alpha_field / lda[key][0] - 1) < 2e-3, (key, alpha_field)

# Signs of the kernels and ordering at every imaginary frequency
assert np.max(f_lda) <= 0
assert np.all(lda['H'][2] <= lda['none'][2] * (1 + 1e-9))
assert np.all(lda['H'][2] <= lda['Hxc'][2] * (1 + 1e-9))
assert lda['xc'][0] > lda['none'][0]
assert lda['H'][1] < lda['Hxc'][1] < lda['none'][1]

# Pole sum for C6 and conserved dipole strength
root = np.sqrt(gaps)
omega2, vec = np.linalg.eigh(np.diag(gaps**2)
                             + 4 * root[:, None] * K_total * root[None, :])
assert omega2[0] > 0
poles = np.sqrt(omega2)
strength = (2 * (root * dip) @ vec)**2
g = strength / poles
c6_poles = 1.5 * np.sum(np.outer(g, g) / (poles[:, None] + poles[None, :]))
assert abs(c6_poles / lda['Hxc'][1] - 1) < 1e-4
S_total = 4 * np.sum(gaps * dip**2)
assert abs(np.sum(strength) / S_total - 1) < 1e-8
for key in lda:
    assert n_eff(*lda[key][:2]) <= S_total

# ---------- the same ladder with a potential of better asymptotic form -----
e_lb, C_lb, P_lb = solve_ks(ne, P, lb=True)
lb94 = ladder(ne, e_lb, C_lb, P_lb)[0]
assert lb94['H'][1] < lb94['Hxc'][1] < lb94['none'][1]
assert e_lb[NOCC - 1] < e[NOCC - 1]
assert lb94['Hxc'][0] < lda['Hxc'][0]

names = {'none': 'uncoupled', 'H': 'Hartree only',
         'xc': 'xc only', 'Hxc': 'Hartree+xc'}
for title, res, energy in (('LDA', lda, e), ('LB94', lb94, e_lb)):
    print(f'Ne {title}: 2p energy {energy[NOCC-1]:.4f} hartree')
    for key in names:
        a, c = res[key][:2]
        print(f' {names[key]}: alpha {a:.3f}, C6 {c:.3f}, '
              f'N_eff {n_eff(a, c):.3f} a.u.')
    a0 = res['none'][0]
    h = a0 / res['H'][0] - 1
    x = a0 / res['Hxc'][0] - a0 / res['H'][0]
    x_alone = a0 / res['xc'][0] - 1
    ratio = res['Hxc'][1] / res['none'][1]
    predicted = (1 + h + x)**-1.5
    assert h > 0 > x and h + x > 0
    assert abs(predicted / ratio - 1) < 0.10
    print(f' h {h:.4f}, x {x:.4f}, x from xc alone {x_alone:.4f}')
    print(f' fraction of h cancelled by xc: {-x/h:.3f}')
    print(f' C6 coupled/uncoupled {ratio:.4f}, 3/2 law {predicted:.4f}')
print(f'Ne LDA total strength S in this basis: {S_total:.3f}')

# ---------- Hartree-Fock neon: coupling raises static alpha and C6 ---------
hf_gaps, hf_dip, ov = transitions(ne, hf.mo_energy, hf.mo_coeff)
nv = len(hf_gaps) // NOCC
Co, Cv = hf.mo_coeff[:, :NOCC], hf.mo_coeff[:, NOCC:]
direct = ao2mo.kernel(ne['eri'], (Co, Co, Cv, Cv), compact=False)
direct = direct.reshape(NOCC, NOCC, nv, nv).transpose(0, 2, 1, 3)
direct = direct.reshape(len(hf_gaps), -1)
cross = ov.reshape(NOCC, nv, NOCC, nv).transpose(0, 3, 2, 1)
cross = cross.reshape(len(hf_gaps), -1)
D = np.diag(hf_gaps)
hf_un = response(hf_dip, D, D)
hf_co = response(hf_dip, D + 4*ov - direct - cross, D - direct + cross)
assert hf_un[0] < hf_co[0] and hf_un[1] < hf_co[1]
print(f'Ne HF uncoupled: alpha {hf_un[0]:.3f}, C6 {hf_un[1]:.3f} a.u.')
print(f'Ne HF coupled: alpha {hf_co[0]:.3f}, C6 {hf_co[1]:.3f} a.u.')

# ---------- correlated static reference by finite field --------------------
def energies(field):
    mf = scf.RHF(ne['mol'])
    h_field = ne['h'] + field * ne['z']
    mf.get_hcore = lambda *args: h_field
    mf.conv_tol = 1e-11
    mf.kernel(dm0=P_start)
    solver = cc.CCSD(mf, frozen=1)
    solver.conv_tol = 1e-10
    solver.conv_tol_normt = 1e-7
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    return np.array([mf.e_tot, solver.e_tot + solver.ccsd_t()])


F_cc = 0.005
alpha_hf_field, alpha_cc = -2 * (energies(F_cc) - energies(0.0)) / F_cc**2
assert abs(alpha_hf_field / hf_co[0] - 1) < 3e-3
assert alpha_cc < lda['Hxc'][0] < lda['none'][0]
print(f'Ne CCSD(T) static alpha: {alpha_cc:.3f} a.u.')
for title, res in (('LDA', lda), ('LB94', lb94)):
    for key in ('none', 'Hxc'):
        error = 100 * (res[key][0] / alpha_cc - 1)
        print(f' {title} {names[key]} alpha error: {error:+.1f} %')
    estimate = 0.75 * np.sqrt(n_eff(*res['Hxc'][:2])) * alpha_cc**1.5
    print(f' C6 estimate with {title} N_eff: {estimate:.3f} a.u.')
    if title == 'LDA':
        assert estimate < res['Hxc'][1] < res['none'][1]

# ---------- sensitivity to a further diffuse set ---------------------------
wide = build(2)
hf_wide = scf.RHF(wide['mol'])
hf_wide.kernel()
e2, C2, P2 = solve_ks(wide, hf_wide.make_rdm1())
lda_wide = ladder(wide, e2, C2, P2)[0]
for key in ('none', 'Hxc'):
    change = 100 * (lda_wide[key][1] / lda[key][1] - 1)
    assert abs(change) < 3
    print(f'LDA {names[key]} C6 change, more diffuse: {change:+.2f} %')

hartree_eV = constants.value('Hartree energy in eV')
bohr_A = constants.value('Bohr radius') * 1e10
unit = hartree_eV * bohr_A**6
print(f"LDA uncoupled C6: {lda['none'][1]*unit:.3f} eV angstrom^6")
print(f"LDA coupled C6: {lda['Hxc'][1]*unit:.3f} eV angstrom^6")
print('ALL CHECKS PASSED')
```

Running it gives:

```
Model: w=1.00 hartree, d=1.00 bohr
Model: K_H=0.10, K_xc=-0.04 hartree
Model: h=0.400, x=-0.160, S=4.000
Model uncoupled: pole 1.0000 hartree
  alpha 4.0000 a.u., C6 12.0000 a.u.
Model Hartree: pole 1.1832 hartree
  alpha 2.8571 a.u., C6 7.2442 a.u.
Model Hartree+xc: pole 1.1136 hartree
  alpha 3.2258 a.u., C6 8.6906 a.u.
Ne LDA: 2p energy -0.4987 hartree
 uncoupled: alpha 3.479, C6 9.555, N_eff 3.854 a.u.
 Hartree only: alpha 2.754, C6 6.416, N_eff 3.501 a.u.
 xc only: alpha 3.951, C6 11.513, N_eff 3.820 a.u.
 Hartree+xc: alpha 3.042, C6 7.403, N_eff 3.462 a.u.
 h 0.2630, x -0.1193, x from xc alone -0.1195
 fraction of h cancelled by xc: 0.454
 C6 coupled/uncoupled 0.7748, 3/2 law 0.8176
Ne LB94: 2p energy -0.7821 hartree
 uncoupled: alpha 3.011, C6 8.040, N_eff 4.212 a.u.
 Hartree only: alpha 2.377, C6 5.401, N_eff 3.864 a.u.
 xc only: alpha 3.399, C6 9.609, N_eff 4.181 a.u.
 Hartree+xc: alpha 2.612, C6 6.194, N_eff 3.827 a.u.
 h 0.2668, x -0.1143, x from xc alone -0.1142
 fraction of h cancelled by xc: 0.428
 C6 coupled/uncoupled 0.7704, 3/2 law 0.8082
Ne LDA total strength S in this basis: 8.956
Ne HF uncoupled: alpha 1.977, C6 5.347 a.u.
Ne HF coupled: alpha 2.375, C6 5.534 a.u.
Ne CCSD(T) static alpha: 2.689 a.u.
 LDA uncoupled alpha error: +29.4 %
 LDA Hartree+xc alpha error: +13.1 %
 C6 estimate with LDA N_eff: 6.153 a.u.
 LB94 uncoupled alpha error: +12.0 %
 LB94 Hartree+xc alpha error: -2.9 %
 C6 estimate with LB94 N_eff: 6.470 a.u.
LDA uncoupled C6 change, more diffuse: +0.06 %
LDA Hartree+xc C6 change, more diffuse: +0.07 %
LDA uncoupled C6: 5.709 eV angstrom^6
LDA coupled C6: 4.424 eV angstrom^6
ALL CHECKS PASSED
```
